# Massless Muon-Pair, Møller and Bhabha Amplitudes from Spinor Brackets: a program that tests the result

```python
"""Massless tree-level QED helicity amplitudes from spinor brackets.

Result under test (amplitudes M divided by e^2, physical momenta):
  e-(a) e+(b) -> mu-(c) mu+(d), helicities -+-+ :  2 <bc>[da] / s
and the Moller and Bhabha amplitudes obtained by relabelling its slots,
with a minus sign for exchange of identical fermions.
Symbols: s=(a+b)^2, t=(a-c)^2, u=(a-d)^2; <pq>, [pq] are spinor brackets;
helicity strings list the physical helicities of a, b, c, d.
A fermion line is head-bar gamma^mu tail. Heads are outgoing particles or
incoming antiparticles, tails incoming particles or outgoing antiparticles.
"""
import itertools
import numpy as np
from scipy import constants

# Dirac matrices in the Weyl basis, metric (+,-,-,-)
I2, Z2 = np.eye(2), np.zeros((2, 2))
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
GAMMA = [np.block([[Z2, I2], [I2, Z2]]).astype(complex)]
GAMMA += [np.block([[Z2, m], [-m, Z2]]) for m in PAULI]
METRIC = np.array([1.0, -1.0, -1.0, -1.0])


def dot(p, q):
    return np.sum(METRIC * p * q)


def slash(p):
    return sum(METRIC[m] * p[m] * GAMMA[m] for m in range(4))


def chi(p):
    theta = np.arctan2(np.hypot(p[1], p[2]), p[3])
    phi = np.arctan2(p[2], p[1])
    return np.sqrt(2 * p[0]) * np.array(
        [np.cos(theta / 2), np.exp(1j * phi) * np.sin(theta / 2)])


def angle(p, q):
    x, y = chi(p), chi(q)
    return x[0] * y[1] - x[1] * y[0]


def square(p, q):
    return np.conj(angle(q, p))


def u_spinor(p, h):
    x = chi(p)
    if h == "+":
        return np.array([0, 0, x[0], x[1]])
    return np.array([-np.conj(x[1]), np.conj(x[0]), 0, 0])


def v_spinor(p, h):
    """Charge conjugate of the particle spinor of the same helicity."""
    return -1j * GAMMA[2] @ np.conj(u_spinor(p, h))


def current(head, tail):
    return np.array([np.conj(head) @ GAMMA[0] @ g @ tail for g in GAMMA])


# Slots: head x, tail y, head z, tail w, and the two photon channels.
SLOTS = {"muon pair": ("b", "a", "c", "d", "s", None),
         "Moller": ("c", "a", "d", "b", "t", "u"),
         "Bhabha": ("b", "a", "c", "d", "s", "t")}
HELICITIES = ["".join(h) for h in itertools.product("+-", repeat=4)]


def invariants(P):
    return {"s": dot(P["a"] + P["b"], P["a"] + P["b"]),
            "t": dot(P["a"] - P["c"], P["a"] - P["c"]),
            "u": dot(P["a"] - P["d"], P["a"] - P["d"])}


def direct(process, P, hel, sign):
    """Feynman diagrams contracted from four-component spinors."""
    x, y, z, w, q1, q2 = SLOTS[process]
    inv = invariants(P)
    psi = {}
    for leg, h in zip("abcd", hel):
        anti = process != "Moller" and leg in "bd"
        psi[leg] = (v_spinor if anti else u_spinor)(P[leg], h)
    amp = dot(current(psi[x], psi[y]), current(psi[z], psi[w])) / inv[q1]
    if q2:
        amp += sign * dot(current(psi[z], psi[y]),
                          current(psi[x], psi[w])) / inv[q2]
    return amp


def bracket_table(process, P):
    """Derived formulas; all amplitudes not listed are zero."""
    inv = invariants(P)
    s, t, u = inv["s"], inv["t"], inv["u"]
    table = {}
    flip = str.maketrans("+-", "-+")
    for parity, (A, S) in enumerate([(angle, square), (square, angle)]):
        def pair(ij, kl):
            return 2 * A(P[ij[0]], P[ij[1]]) * S(P[kl[0]], P[kl[1]])
        if process == "muon pair":
            part = {"-+-+": pair("bc", "da") / s,
                    "-++-": pair("bd", "ca") / s}
        elif process == "Moller":
            part = {"----": pair("cd", "ba") * (1 / t + 1 / u),
                    "-+-+": pair("cb", "da") / t,
                    "-++-": -pair("db", "ca") / u}
        else:
            part = {"-+-+": pair("bc", "da") * (1 / s + 1 / t),
                    "-++-": pair("bd", "ca") / s,
                    "----": -pair("cd", "ba") / t}
        for h, value in part.items():
            table[h.translate(flip) if parity else h] = value
    return table


def closed_moduli(process, inv):
    s, t, u = inv["s"], inv["t"], inv["u"]
    return {"muon pair": {"-+-+": 2 * abs(u) / s, "-++-": 2 * abs(t) / s},
            "Moller": {"----": 2 * s**2 / (t * u), "-+-+": 2 * abs(u / t),
                       "-++-": 2 * abs(t / u)},
            "Bhabha": {"-+-+": 2 * u**2 / (s * abs(t)),
                       "-++-": 2 * abs(t) / s,
                       "----": 2 * s / abs(t)}}[process]


def closed_average(process, inv):
    s, t, u = inv["s"], inv["t"], inv["u"]
    quartic = s**4 + t**4 + u**4
    return {"muon pair": 2 * (t**2 + u**2) / s**2,
            "Moller": 2 * quartic / (t * u)**2,
            "Bhabha": 2 * quartic / (s * t)**2}[process]


def double_trace(X, Y, Z, W):
    total = 0
    for m in range(4):
        for n in range(4):
            total += (METRIC[m] * METRIC[n]
                      * np.trace(X @ GAMMA[m] @ Y @ GAMMA[n])
                      * np.trace(Z @ GAMMA[m] @ W @ GAMMA[n]))
    return total.real


def single_trace(X, Y, Z, W):
    total = 0
    for m in range(4):
        for n in range(4):
            total += METRIC[m] * METRIC[n] * np.trace(
                X @ GAMMA[m] @ Y @ GAMMA[n] @ Z @ GAMMA[m] @ W @ GAMMA[n])
    return total.real


def trace_average(process, P, sign):
    """Average over initial and sum over final spins, without spinors."""
    x, y, z, w, q1, q2 = SLOTS[process]
    inv = invariants(P)
    X, Y, Z, W = (slash(P[k]) for k in (x, y, z, w))
    total = double_trace(X, Y, Z, W) / inv[q1]**2
    if q2:
        total += double_trace(Z, Y, X, W) / inv[q2]**2
        total += 2 * sign * single_trace(X, Y, Z, W) / (inv[q1] * inv[q2])
    return total / 4


def fock_exchange_sign(process):
    """Relative sign of the two pairings from anticommuting matrices."""
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    string = np.diag([1.0, -1.0])
    ann = {}
    for k, leg in enumerate("abcd"):
        op = np.eye(1)
        for j in range(4):
            op = np.kron(op, string if j < k else lower if j == k else I2)
        ann[leg] = op
    vacuum = np.zeros(16)
    vacuum[0] = 1.0
    initial = ann["a"].T @ ann["b"].T @ vacuum
    final = ann["c"].T @ ann["d"].T @ vacuum
    x, y, z, w = SLOTS[process][:4]
    # incoming quanta are annihilated, outgoing quanta are created
    op = {k: ann[k] if k in "ab" else ann[k].T for k in "abcd"}
    first = final @ op[x] @ op[y] @ op[z] @ op[w] @ initial
    second = final @ op[z] @ op[y] @ op[x] @ op[w] @ initial
    assert abs(first) == 1 and abs(second) == 1
    return second / first


def boost(p, v):
    g = 1 / np.sqrt(1 - v @ v)
    pv = p[1:] @ v
    return np.r_[g * (p[0] + pv),
                 p[1:] + v * (g * g / (g + 1) * pv + g * p[0])]


def event(energy, n_in, n_out):
    return {"a": energy * np.r_[1, n_in], "b": energy * np.r_[1, -n_in],
            "c": energy * np.r_[1, n_out], "d": energy * np.r_[1, -n_out]}


def scattering_event(root_s, theta):
    return event(root_s / 2, np.array([0.0, 0.0, 1.0]),
                 np.array([np.sin(theta), 0.0, np.cos(theta)]))


signs = {name: fock_exchange_sign(name) for name in ("Moller", "Bhabha")}
assert signs["Moller"] == -1 and signs["Bhabha"] == -1
signs["muon pair"] = 0.0  # there is no second diagram

rng = np.random.default_rng(7)
worst_amp = worst_sum = worst_fierz = 0.0
for trial in range(6):
    n1, n2, v = rng.normal(size=(3, 3))
    n1, n2 = n1 / np.linalg.norm(n1), n2 / np.linalg.norm(n2)
    v *= 0.6 / np.linalg.norm(v)
    P = {k: boost(p, v) for k, p in event(2.0, n1, n2).items()}
    inv = invariants(P)
    assert abs(sum(inv.values())) < 1e-10 * inv["s"]
    for i, j in itertools.combinations("abcd", 2):
        assert np.isclose(abs(angle(P[i], P[j]))**2, 2 * dot(P[i], P[j]),
                          rtol=1e-9)
    # antiparticle spinors have the opposite chirality label
    for h, other in (("+", "-"), ("-", "+")):
        assert np.allclose(v_spinor(P["b"], h), u_spinor(P["b"], other))
    # Fierz identities, equal and opposite chiralities
    L = {k: u_spinor(P[k], "-") for k in "abcd"}
    R = {k: u_spinor(P[k], "+") for k in "abcd"}
    lhs = dot(current(L["a"], L["b"]), current(L["c"], L["d"]))
    rhs = 2 * angle(P["a"], P["c"]) * square(P["d"], P["b"])
    lhs2 = dot(current(L["a"], L["b"]), current(R["c"], R["d"]))
    rhs2 = 2 * angle(P["a"], P["d"]) * square(P["c"], P["b"])
    worst_fierz = max(worst_fierz, abs(lhs - rhs) / inv["s"],
                      abs(lhs2 - rhs2) / inv["s"])
    # chirality conservation and current conservation
    assert np.allclose(current(L["a"], R["b"]), 0)
    assert abs(dot(P["a"] + P["b"], current(L["b"], L["a"]))) < 1e-9
    assert abs(dot(P["a"] - P["c"], current(L["c"], L["a"]))) < 1e-9
    for process in SLOTS:
        table = bracket_table(process, P)
        total = 0.0
        for hel in HELICITIES:
            amp = direct(process, P, hel, signs[process])
            total += abs(amp)**2 / 4
            error = abs(amp - table.get(hel, 0.0)) / (1 + abs(amp))
            worst_amp = max(worst_amp, error)
        for hel, size in closed_moduli(process, inv).items():
            assert np.isclose(
                abs(direct(process, P, hel, signs[process])), size,
                rtol=1e-8, atol=1e-10)
        traced = trace_average(process, P, signs[process])
        closed = closed_average(process, inv)
        worst_sum = max(worst_sum, abs(total / closed - 1),
                        abs(traced / closed - 1))
assert worst_fierz < 1e-10
assert worst_amp < 1e-9
assert worst_sum < 1e-8

# Worked example
root_s, theta_deg = 10.0, 60.0
P = scattering_event(root_s, np.radians(theta_deg))
inv = invariants(P)
e2 = 4 * np.pi * constants.fine_structure
print(f"centre-of-mass energy = {root_s:.1f} GeV")
print(f"scattering angle = {theta_deg:.1f} degrees")
for name, value in inv.items():
    print(f"{name} = {value:.3f} GeV^2")
print(f"alpha = {constants.fine_structure:.8f} (pure number)")
print(f"e^2 = 4 pi alpha = {e2:.6f} (pure number)")
for i, j in itertools.combinations("abcd", 2):
    A, S = angle(P[i], P[j]), square(P[i], P[j])
    assert abs(A.imag) < 1e-10 and abs(S.imag) < 1e-10
    print(f"<{i}{j}> = {A.real:.4f} GeV, [{i}{j}] = {S.real:.4f} GeV")
for name in ("Moller", "Bhabha"):
    print(f"{name} exchange sign from Fock space = {signs[name]:+.0f}")
for process in SLOTS:
    for hel in closed_moduli(process, inv):
        amp = direct(process, P, hel, signs[process])
        assert abs(amp.imag) < 1e-10
        print(f"{process} ({hel}): M/e^2 = {amp.real:.4f}, "
              f"M = {e2 * amp.real:.5f} (pure numbers)")
    average = trace_average(process, P, signs[process])
    print(f"{process} spin average |M|^2/e^4 = {average:.4f}")

for process, hel in (("Moller", "----"), ("Bhabha", "-+-+")):
    wrong = abs(direct(process, P, hel, +1))
    print(f"{process} ({hel}) wrong sign: |M|/e^2 = {wrong:.4f}")
P90 = scattering_event(root_s, np.pi / 2)
right90 = abs(direct("Moller", P90, "----", signs["Moller"]))
wrong90 = abs(direct("Moller", P90, "----", +1))
assert wrong90 < 1e-10 and right90 > 1
print(f"Moller (----) at 90 degrees, right sign: |M|/e^2 = {right90:.4f}")
print(f"Moller (----) at 90 degrees, wrong sign: |M|/e^2 = {wrong90:.4f}")

# Effect of the muon mass on the pair-production spin sum at fixed angle
m_mu = constants.value("muon mass energy equivalent in MeV") / 1000
k = np.sqrt((root_s / 2)**2 - m_mu**2)
direction = P["c"][1:] / P["c"][0]
c_massive = np.r_[root_s / 2, k * direction]
d_massive = np.r_[root_s / 2, -k * direction]
massive = double_trace(slash(P["b"]), slash(P["a"]),
                       slash(c_massive) + m_mu * np.eye(4),
                       slash(d_massive) - m_mu * np.eye(4))
massive /= 4 * inv["s"]**2
shift = massive / trace_average("muon pair", P, 0.0) - 1
assert 0 < shift < 4 * m_mu**2 / inv["s"]
print(f"muon mass = {m_mu:.6f} GeV")
print(f"relative muon-mass shift of spin average = {shift:.3e}")
print(f"largest amplitude deviation in random frames = {worst_amp:.1e}")
print(f"largest relative spin-sum deviation = {worst_sum:.1e}")
print("verified")
```

Running it gives:

```
centre-of-mass energy = 10.0 GeV
scattering angle = 60.0 degrees
s = 100.000 GeV^2
t = -25.000 GeV^2
u = -75.000 GeV^2
alpha = 0.00729735 (pure number)
e^2 = 4 pi alpha = 0.091701 (pure number)
<ab> = -10.0000 GeV, [ab] = 10.0000 GeV
<ac> = 5.0000 GeV, [ac] = -5.0000 GeV
<ad> = -8.6603 GeV, [ad] = 8.6603 GeV
<bc> = 8.6603 GeV, [bc] = -8.6603 GeV
<bd> = 5.0000 GeV, [bd] = -5.0000 GeV
<cd> = -10.0000 GeV, [cd] = 10.0000 GeV
Moller exchange sign from Fock space = -1
Bhabha exchange sign from Fock space = -1
muon pair (-+-+): M/e^2 = -1.5000, M = -0.13755 (pure numbers)
muon pair (-++-): M/e^2 = 0.5000, M = 0.04585 (pure numbers)
muon pair spin average |M|^2/e^4 = 1.2500
Moller (----): M/e^2 = -10.6667, M = -0.97815 (pure numbers)
Moller (-+-+): M/e^2 = -6.0000, M = -0.55021 (pure numbers)
Moller (-++-): M/e^2 = -0.6667, M = -0.06113 (pure numbers)
Moller spin average |M|^2/e^4 = 75.1111
Bhabha (-+-+): M/e^2 = 4.5000, M = 0.41266 (pure numbers)
Bhabha (-++-): M/e^2 = 0.5000, M = 0.04585 (pure numbers)
Bhabha (----): M/e^2 = 8.0000, M = 0.73361 (pure numbers)
Bhabha spin average |M|^2/e^4 = 42.2500
Moller (----) wrong sign: |M|/e^2 = 5.3333
Bhabha (-+-+) wrong sign: |M|/e^2 = 7.5000
Moller (----) at 90 degrees, right sign: |M|/e^2 = 8.0000
Moller (----) at 90 degrees, wrong sign: |M|/e^2 = 0.0000
muon mass = 0.105658 GeV
relative muon-mass shift of spin average = 2.679e-04
largest amplitude deviation in random frames = 3.3e-16
largest relative spin-sum deviation = 8.9e-16
verified
```
